\section{Denuded zone depth in nitrogen-doped silicon}

A nitrogen-doped silicon wafer is annealed so that nitrogen leaves through its surface. A later step at lower temperature nucleates precipitates wherever enough nitrogen remains. The layer below the surface that stays free of precipitates is the denuded zone. This page derives its depth $x_d$ from the anneal time, the diffusion coefficient and three concentrations.

\subsection{Premises and notation}

The depth $x\ge 0$ is measured from the surface into the silicon, and $t$ is the time since the start of the out-diffusion anneal. $C(x,t)$ is the number of nitrogen atoms per volume. The model rests on these premises:

\begin{enumerate}
\item Concentration varies with depth alone, and the silicon fills the half-space $x>0$.
\item All nitrogen moves as one species with a diffusion coefficient $D$ that does not depend on concentration or position. The anneal is isothermal, so $D$ is also constant in time.
\item No nitrogen is trapped, released or precipitated during the anneal.
\item At the start the nitrogen is uniform: $C(x,0)=C_0$ for $x>0$.
\item The ambient holds the surface at a fixed concentration: $C(0,t)=C_s$ for $t>0$, with $0\le C_s<C_0$.
\item The low-temperature step leaves the profile unchanged. In it, precipitates nucleate at a given depth if $C>C^*$ there, and do not nucleate if $C\le C^*$. Everything else that affects nucleation is the same at every depth, so $C^*$ is one number.
\item The threshold lies between the other two concentrations: $C_s<C^*<C_0$.
\end{enumerate}

\subsection{The diffusion problem}

Fick's first law gives the flux in the direction of increasing $x$:
\begin{equation}
J=-D\,\frac{\partial C}{\partial x}.
\label{eq:flux}
\end{equation}
By premise 3 atoms are conserved, so $\partial C/\partial t=-\partial J/\partial x$. With constant $D$ this becomes
\begin{equation}
\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2}.
\label{eq:fick}
\end{equation}
Define the scaled concentration
\begin{equation}
u(x,t)=\frac{C(x,t)-C_s}{C_0-C_s}.
\label{eq:u}
\end{equation}
Subtracting a constant and dividing by a constant leaves the linear equation \eqref{eq:fick} unchanged, so $u$ obeys it too. The conditions become $u=0$ at $x=0$ for $t>0$, and $u\to1$ as $t\to0^+$ at every fixed $x>0$.

\subsection{Reduction to one variable}

The equation and conditions for $u$ contain no constant length, and the only length that can be formed from $D$ and $t$ is $\sqrt{Dt}$, up to a numerical factor. This suggests a trial solution
\begin{equation}
u(x,t)=f(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}}.
\label{eq:eta}
\end{equation}
The chain rule needs $\partial\eta/\partial t=-\eta/(2t)$ and $\partial\eta/\partial x=1/(2\sqrt{Dt})$. Hence
\begin{equation}
\frac{\partial u}{\partial t}=-\frac{\eta}{2t}\,f'(\eta),\qquad
D\,\frac{\partial^2u}{\partial x^2}=\frac{1}{4t}\,f''(\eta).
\end{equation}
Equating the two and multiplying by $4t$ gives an ordinary differential equation:
\begin{equation}
f''+2\eta f'=0.
\label{eq:ode}
\end{equation}
Both original conditions can be written in $\eta$. The surface is $\eta=0$, so $f(0)=0$. At fixed $x>0$ the limit $t\to0^+$ is $\eta\to\infty$, so $f(\infty)=1$.

\subsection{Solving for the profile}

Multiply \eqref{eq:ode} by $e^{\eta^2}$. The left side is then a total derivative:
\begin{equation}
\frac{d}{d\eta}\left(e^{\eta^2}f'\right)=0
\quad\Rightarrow\quad f'=A\,e^{-\eta^2}.
\end{equation}
Integrating from the surface, where $f=0$, gives
\begin{equation}
f(\eta)=A\int_0^{\eta}e^{-s^2}\,ds.
\end{equation}
The integral tends to $\sqrt\pi/2$ as $\eta\to\infty$, so $f(\infty)=1$ requires $A=2/\sqrt\pi$. The result is the error function, $f(\eta)=\operatorname{erf}(\eta)$. Returning to concentrations,
\begin{equation}
C(x,t)=C_s+(C_0-C_s)\operatorname{erf}\!\left(\frac{x}{2\sqrt{Dt}}\right).
\label{eq:profile}
\end{equation}

\subsection{Why no other profile qualifies}

The trial form \eqref{eq:eta} was a guess, so uniqueness has to be shown. Consider solutions, smooth for $t>0$, for which $\int_0^\infty(1-u)^2dx$ is finite and tends to zero as $t\to0^+$. Let $w=u_1-u_2$ be the difference of two of them, and suppose that $w\,\partial w/\partial x$ vanishes as $x\to\infty$ and that the time derivative may be taken under the integral. Since $w=0$ at the surface, integration by parts yields
\begin{equation}
\frac{d}{dt}\int_0^\infty w^2\,dx
=2D\int_0^\infty w\,\frac{\partial^2w}{\partial x^2}\,dx
=-2D\int_0^\infty\left(\frac{\partial w}{\partial x}\right)^2dx\le0.
\end{equation}
The integral of $w^2$ is not negative, cannot grow, and starts from zero, because $w^2\le2(1-u_1)^2+2(1-u_2)^2$. It is therefore zero at all later times, and $u_1=u_2$.

The profile found above belongs to this class. With $\operatorname{erfc}=1-\operatorname{erf}$,
\begin{equation}
\int_0^\infty(1-u)^2dx
=2\sqrt{Dt}\int_0^\infty\operatorname{erfc}^2(z)\,dz
=2\sqrt{Dt}\;\frac{2-\sqrt2}{\sqrt\pi},
\end{equation}
which tends to zero with $t$.

\subsection{Check by counting atoms}

The slope of \eqref{eq:profile} at the surface is $(C_0-C_s)/\sqrt{\pi Dt}$. It is positive, so by \eqref{eq:flux} the flux points towards smaller $x$, out of the wafer. Its magnitude is $(C_0-C_s)\sqrt{D/(\pi t)}$. Integrated over time, the loss per area is
\begin{equation}
Q=\int_0^t(C_0-C_s)\sqrt{\frac{D}{\pi t'}}\,dt'
=2(C_0-C_s)\sqrt{\frac{Dt}{\pi}}.
\label{eq:Q}
\end{equation}
The same number must be missing from the profile. Exchanging the order of integration gives
\begin{equation}
\int_0^\infty\operatorname{erfc}(z)\,dz
=\frac{2}{\sqrt\pi}\int_0^\infty s\,e^{-s^2}ds=\frac{1}{\sqrt\pi},
\end{equation}
so $\int_0^\infty(C_0-C)\,dx=(C_0-C_s)\,2\sqrt{Dt}/\sqrt\pi$, in agreement with \eqref{eq:Q}.

\subsection{From profile to denuded zone}

The derivative of $\operatorname{erf}$ is positive, so $C$ rises strictly with depth, from $C_s$ at the surface towards $C_0$ far inside. By premise 7 it crosses $C^*$ at one depth $x_d$. For $x\le x_d$ the concentration does not exceed the threshold and no precipitates nucleate. For $x>x_d$ they do. Setting $C(x_d,t)=C^*$ in \eqref{eq:profile} gives
\begin{equation}
\operatorname{erf}\!\left(\frac{x_d}{2\sqrt{Dt}}\right)=r,\qquad
r=\frac{C^*-C_s}{C_0-C_s},
\label{eq:r}
\end{equation}
with $0<r<1$. Applying the inverse function $\operatorname{erf}^{-1}$ yields the result:
\begin{equation}
\boxed{\,x_d=2\sqrt{Dt}\;\operatorname{erf}^{-1}\!\left(\frac{C^*-C_s}{C_0-C_s}\right)}
\label{eq:xd}
\end{equation}

Three consequences follow directly:
\begin{itemize}
\item At fixed concentrations and fixed $D$, doubling the depth takes four times the anneal time.
\item Raising $C_0$ lowers $r$ and makes the zone shallower. Raising $C^*$ makes it deeper.
\item Raising $C_s$ makes the zone shallower, because $\partial r/\partial C_s=-(C_0-C^*)/(C_0-C_s)^2$ is negative.
\end{itemize}

A lower bound needs no inverse error function. Since $e^{-s^2}\le1$, we have $\operatorname{erf}(\eta)\le2\eta/\sqrt\pi$. Inserting this in \eqref{eq:r} gives
\begin{equation}
x_d\ge r\sqrt{\pi Dt}.
\label{eq:bound}
\end{equation}

\subsection{Two changes to the premises}

\paragraph{Varying temperature.} Let $D$ depend on time while $C_s$ stays fixed. With $\tau=\int_0^tD(t')\,dt'$, equation \eqref{eq:fick} becomes $\partial C/\partial\tau=\partial^2C/\partial x^2$. The derivation then goes through with $Dt$ replaced by $\tau$.

\paragraph{Finite thickness.} Let the wafer have thickness $L$, with both faces held at $C_s$. Write $v=1-u$ for the scaled nitrogen deficit and $\ell=2\sqrt{Dt}$. The deficit starts at zero inside and equals 1 on both faces. Compare it with two other solutions of the diffusion equation that also start at zero inside:
\begin{itemize}
\item $\operatorname{erfc}(x/\ell)$ is at most 1 on both faces;
\item $\operatorname{erfc}(x/\ell)+\operatorname{erfc}((L-x)/\ell)$ is at least 1 on both faces.
\end{itemize}
The maximum principle for bounded solutions, which permits jumps of the data at the two corners $t=0$, $x=0$ and $t=0$, $x=L$, then orders the three functions:
\begin{equation}
0\le v(x,t)-\operatorname{erfc}\!\left(\frac{x}{\ell}\right)
\le\operatorname{erfc}\!\left(\frac{L-x}{\ell}\right).
\label{eq:slab}
\end{equation}
The right side bounds the influence of the back face at depth $x$.

\subsection{Numerical illustration}

Take a model nitrogen-doped silicon wafer. The table marks each value as given for the exercise or assumed for the model, so the resulting depth belongs to the model.

\begin{center}
\begin{tabular}{llll}
Quantity & Symbol & Value & Status\\
\hline
Anneal temperature & $T$ & 1173 K & given\\
Anneal time & $t$ & 3600 s & given\\
Wafer thickness & $L$ & 725 $\mu$m & given\\
Initial nitrogen & $C_0$ & 10¹⁵ cm$^{-3}$ & given\\
Diffusion coefficient at $T$ & $D$ & 2 × 10⁻⁹ cm$^2$/s & assumed\\
Surface nitrogen & $C_s$ & 10¹⁴ cm$^{-3}$ & assumed\\
Nucleation threshold & $C^*$ & 4 × 10¹⁴ cm$^{-3}$ & assumed\\
\end{tabular}
\end{center}

\begin{enumerate}
\item The diffusion length scale is $\ell=2\sqrt{Dt}$ = 53.7 $\mu$m.
\item The concentration ratio \eqref{eq:r} is $r$ = 0.333.
\item Solving $\operatorname{erf}(\eta_d)=r$ numerically gives $\eta_d$ = 0.305.
\item The denuded zone depth \eqref{eq:xd} is the product $\ell\,\eta_d$:
\end{enumerate}

\begin{center}
$x_d$ = 16.3 $\mu$m.
\end{center}

The bound \eqref{eq:bound} gives 15.9 $\mu$m, which lies below this depth as it must. By \eqref{eq:Q}, the nitrogen lost through the front face in the half-space model is 2.72 × 10¹² atoms per cm$^2$.

For the back face, \eqref{eq:slab} at $x=x_d$ limits the change in scaled concentration to 8.0 × 10⁻⁷⁸. The wafer of finite thickness therefore has a nitrogen concentration at $x_d$ that lies below $C^*$ by no more than this fraction of $C_0-C_s$.